# Current Through a Spin-Degenerate Trap That Holds at Most One Electron: a program that tests the result

```python
"""
Result under test: the large-bias current through one spin-degenerate trap
that cannot hold two electrons is
    I = 2 q G_L G_R / (2 G_L + G_R).
q   : magnitude of the electron charge
G_L : entry rate from the source for ONE spin, when the trap is empty
G_R : exit rate to the drain of the electron on the trap
Energies are in eV and lengths in nm unless a name says otherwise.
The example uses rough values typical of a thin organosilicate low-k film.
"""
import numpy as np
from scipy import constants as c
from scipy.integrate import quad
from scipy.special import expit, digamma


def blocked_current(g_l, g_r):
    """Derived formula, as a particle rate (current divided by q)."""
    return 2 * g_l * g_r / (2 * g_l + g_r)


def master_solution(g_l, g_r, mu_l, mu_r, level, repulsion, kt, flip=0.0):
    """Steady state of all four trap states, with hops both ways."""
    states = [(0, 0), (1, 0), (0, 1), (1, 1)]
    generator = np.zeros((4, 4))
    net_from_source = np.zeros(4)
    net_to_drain = np.zeros(4)

    def add_rate(start, end, rate):
        generator[end, start] += rate
        generator[start, start] -= rate

    for i, state in enumerate(states):
        for spin in (0, 1):
            if state[spin]:
                continue
            filled = list(state)
            filled[spin] = 1
            j = states.index(tuple(filled))
            cost = level + repulsion * state[1 - spin]
            for is_source, g, mu in ((True, g_l, mu_l), (False, g_r, mu_r)):
                enter = g * expit(-(cost - mu) / kt)
                leave = g * expit((cost - mu) / kt)
                add_rate(i, j, enter)
                add_rate(j, i, leave)
                if is_source:
                    net_from_source[i] += enter
                    net_from_source[j] -= leave
                else:
                    net_to_drain[i] -= enter
                    net_to_drain[j] += leave
    add_rate(1, 2, flip)
    add_rate(2, 1, flip)
    system = np.vstack([generator, np.ones(4)])
    p = np.linalg.lstsq(system, np.array([0, 0, 0, 0, 1.0]), rcond=None)[0]
    return net_from_source @ p, net_to_drain @ p, p


# ---- Rate equations: limits and variants ----
for gl, gr in ((1.0, 0.7), (0.2, 3.0), (5.0, 0.4)):
    source, drain, prob = master_solution(gl, gr, 50, -50, 0, 1000, 1)
    assert np.isclose(source, drain, rtol=1e-9)
    assert np.isclose(source, blocked_current(gl, gr), rtol=1e-9)
    assert np.isclose(prob[0], gr / (2 * gl + gr), rtol=1e-9)
    assert np.isclose(1 / source, 1 / (2 * gl) + 1 / gr, rtol=1e-9)
    flipped = master_solution(gl, gr, 50, -50, 0, 1000, 1, flip=2.3)[0]
    assert np.isclose(flipped, source, rtol=1e-9)
    free = master_solution(gl, gr, 50, -50, 0, 0, 1)[0]
    assert np.isclose(free, 2 * gl * gr / (gl + gr), rtol=1e-9)
    reverse = -master_solution(gl, gr, -50, 50, 0, 1000, 1)[0]
    assert np.isclose(reverse, 2 * gl * gr / (gl + 2 * gr), rtol=1e-9)
    # Moderate bias, where both electrodes fill and empty the trap.
    warm = master_solution(gl, gr, 1.2, -0.8, 0.3, 1000, 1)[0]
    f_l, f_r = expit(0.9), expit(-1.1)
    warm_formula = (2 * gl * gr * (f_l - f_r)
                    / (gl * (1 + f_l) + gr * (1 + f_r)))
    assert np.isclose(warm, warm_formula, rtol=1e-9)
fast_entry = master_solution(1e4, 1, 50, -50, 0, 1000, 1)[0]
fast_exit = master_solution(1, 1e4, 50, -50, 0, 1000, 1)[0]
assert abs(fast_entry - 1) < 1e-3 and abs(fast_exit - 2) < 1e-3

# ---- Random hopping attempts, with entry refused by an occupied trap ----
rng = np.random.default_rng(12)
mc_gl, mc_gr, attempts = 1.0, 0.7, 600_000
total_attempt_rate = 2 * mc_gl + mc_gr
kinds = rng.choice(3, size=attempts,
                   p=np.array([mc_gl, mc_gl, mc_gr]) / total_attempt_rate)
elapsed = rng.exponential(1 / total_attempt_rate, attempts).sum()
occupied, transferred = False, 0
for kind in kinds.tolist():
    if kind < 2:
        occupied = True       # an attempt on an occupied trap has no effect
    elif occupied:
        occupied = False
        transferred += 1
mc_current = transferred / elapsed
# About 1e5 transfers: statistical error near 0.3 percent.
assert abs(mc_current / blocked_current(mc_gl, mc_gr) - 1) < 0.015


# ---- Unitary many-electron evolution: entry at 2G, exit at G ----
def unitary_decay(full_band, g, levels=240, spacing=0.2):
    """Decay rate of the starting state; hbar = 1 in this test only."""
    band = (np.arange(levels) - (levels - 1) / 2) * spacing
    hop = np.sqrt(g * spacing / (2 * np.pi))
    start = ((1 << (2 * levels)) - 1) << 2 if full_band else 1
    index, energy, links, queue = {start: 0}, [0.0], [], [start]
    while queue:
        state = queue.pop()
        here = index[state]
        for spin in (0, 1):
            on_trap = (state >> spin) & 1
            other_on_trap = (state >> (1 - spin)) & 1
            for k in range(levels):
                bit = 2 + 2 * k + spin
                in_band = (state >> bit) & 1
                if on_trap == in_band:
                    continue
                if not on_trap and other_on_trap:
                    continue  # double occupancy is forbidden
                new = state ^ (1 << spin) ^ (1 << bit)
                if new not in index:
                    index[new] = len(energy)
                    change = band[k] if on_trap else -band[k]
                    energy.append(energy[here] + change)
                    queue.append(new)
                links.append((here, index[new]))
    # The links form a star, so fermion signs can be absorbed in the basis.
    assert len(links) == 2 * (len(energy) - 1)
    h = np.diag(energy)
    for a, b in links:
        h[a, b] = hop
    values, vectors = np.linalg.eigh(h)
    weights = vectors[0] ** 2
    survival = [abs(np.sum(weights * np.exp(-1j * values * t))) ** 2
                for t in (2.0, 8.0)]
    return np.log(survival[0] / survival[1]) / 6.0


test_g = 0.2
entry_ratio = unitary_decay(True, test_g) / test_g
exit_ratio = unitary_decay(False, test_g) / test_g
# The finite band width shifts the rates by somewhat under one percent.
assert abs(entry_ratio / 2 - 1) < 0.015
assert abs(exit_ratio - 1) < 0.015

# ---- Example inputs: rough values ----
thickness, trap_x = 3.0, 1.4
field = 0.3                       # V/nm
breakdown_field = 0.6             # V/nm, rough
barrier, depth = 3.0, 2.9
mass_ratio, attempt_rate = 0.5, 1e14
permittivity, trap_radius = 2.8, 0.4
temperature, relaxation = 378.0, 0.5
pad_side = 100.0

kt = c.k * temperature / c.e
bias = field * thickness
e_squared = c.e / (4 * np.pi * c.epsilon_0) * 1e9   # Gaussian e^2, eV nm
wave_factor = np.sqrt(2 * c.m_e * c.e) / c.hbar * 1e-9
level = barrier - depth - field * trap_x            # from source Fermi level
above_drain = level + bias


def action(high, low, mass=mass_ratio):
    """Integral of the decay constant through a linear barrier."""
    return (2 * wave_factor * np.sqrt(mass) / (3 * field)
            * (high ** 1.5 - low ** 1.5))


def trap_rates(mass=mass_ratio):
    s_l = action(depth + field * trap_x, depth, mass)
    s_r = action(depth, depth - field * (thickness - trap_x), mass)
    return (attempt_rate * np.exp(-2 * s_l),
            attempt_rate * np.exp(-2 * s_r), s_l, s_r)


def decay_constant(y):
    return wave_factor * np.sqrt(mass_ratio * (barrier - field * y - level))


G_L, G_R, S_L, S_R = trap_rates()
assert np.isclose(S_L, quad(decay_constant, 0, trap_x)[0], rtol=1e-9)
assert np.isclose(S_R, quad(decay_constant, trap_x, thickness)[0], rtol=1e-9)
rate = blocked_current(G_L, G_R)
current = c.e * rate
spinless = c.e * G_L * G_R / (G_L + G_R)
nonrepelling = 2 * spinless
p_empty = G_R / (2 * G_L + G_R)


# ---- Repulsion, including charges induced in both electrodes ----
def image_sum(y):
    """Induced potential at a unit charge, in 1/nm, without permittivity."""
    s = y / thickness
    return (digamma(s) + digamma(1 - s) + 2 * np.euler_gamma) / (2 * thickness)


n = np.arange(1, 100001)
explicit_images = (-1 / (2 * trap_x)
                   + np.sum(1 / (n * thickness)
                            - 0.5 / (n * thickness - trap_x)
                            - 0.5 / (n * thickness + trap_x)))
assert np.isclose(explicit_images, image_sum(trap_x), rtol=1e-7)
bare_repulsion = e_squared / (permittivity * trap_radius)
image_reduction = -e_squared * image_sum(trap_x) / permittivity
repulsion = bare_repulsion - image_reduction
double_level = level + repulsion
assert level < -5 * kt and above_drain > 5 * kt and double_level > 5 * kt

# ---- Sizes of neglected effects ----
thermal_ratio = master_solution(
    G_L / G_R, 1, 0, -bias, level, repulsion, kt)[0] / (rate / G_R)
assert abs(thermal_ratio - 1) < 0.01
broadening = c.hbar * (2 * G_L + G_R) / c.e
assert broadening < 1e-3 * kt


def direct_integrand(energy):
    high = barrier - energy
    low = max(high - bias, 0.0)
    supply = np.logaddexp(0, -energy / kt) - np.logaddexp(
        0, -(energy + bias) / kt)
    return np.exp(-2 * action(high, low)) * supply


direct_integral = quad(direct_integrand, -3, 2.9, points=[-bias, 0, 2.1],
                       epsabs=0, epsrel=1e-6, limit=300)[0]
direct_density = (c.e * c.m_e * (kt * c.e) * c.e
                  / (2 * np.pi ** 2 * c.hbar ** 3) * direct_integral)
direct_current = direct_density * (pad_side * 1e-9) ** 2
assert direct_current < 0.01 * current

field_lowering = 2 * np.sqrt(e_squared * field / permittivity)
emission_rate = attempt_rate * np.exp(-(depth - field_lowering) / kt)
assert emission_rate < 1e-6 * G_R


def image_decay(y):
    height = (barrier - field * y - level
              + e_squared * image_sum(y) / (2 * permittivity))
    return wave_factor * np.sqrt(mass_ratio * max(height, 0.0))


image_s_l = quad(image_decay, 1e-6, trap_x, limit=300)[0]
image_s_r = quad(image_decay, trap_x, thickness - 1e-6, limit=300)[0]
image_gl = attempt_rate * np.exp(-2 * image_s_l)
image_gr = attempt_rate * np.exp(-2 * image_s_r)
image_ratio = blocked_current(image_gl, image_gr) / rate
heavy_gl, heavy_gr = trap_rates(1.1 * mass_ratio)[:2]
mass_change = blocked_current(heavy_gl, heavy_gr) / rate


def relaxed_factors(offset):
    """Entry and exit factors for a relaxed level offset from a Fermi level.

    The lattice is classical, and the tunnel rates are held at their elastic
    values although they vary with the energy of each hop.
    """
    energy = np.linspace(-6, 6, 24001)
    norm = np.sqrt(4 * np.pi * relaxation * kt)
    enter = expit(-energy / kt) * np.exp(
        -(relaxation + offset - energy) ** 2 / (4 * relaxation * kt)) / norm
    leave = expit(energy / kt) * np.exp(
        -(relaxation + energy - offset) ** 2 / (4 * relaxation * kt)) / norm
    step = energy[1] - energy[0]
    return enter.sum() * step, leave.sum() * step


in_l, out_l = relaxed_factors(level)
in_r, out_r = relaxed_factors(above_drain)
assert np.isclose(in_l / out_l, np.exp(-level / kt), rtol=1e-6)
assert np.isclose(in_r / out_r, np.exp(-above_drain / kt), rtol=1e-6)
total_in = 2 * (G_L * in_l + G_R * in_r)
total_out = G_L * out_l + G_R * out_r
relaxed_rate = (2 * G_L * in_l * total_out
                - G_L * out_l * total_in) / (total_in + total_out)
relaxed_formula = blocked_current(G_L * in_l, G_R * out_r)
# With double occupancy forbidden, as in relaxed_rate, the one-way formula
# must hold with its two rates renormalized. This does not test the ban itself:
# relaxation lowers the fixed-lattice repulsion by 2 * relaxation, here to
# about 0.05 eV, so a second electron could enter and raise the current.
assert abs(relaxed_formula / relaxed_rate - 1) < 0.01

# ---- Printed results ----
print(f"Unitary test: entry rate / G = {entry_ratio:.4f}")
print(f"Unitary test: exit rate / G = {exit_ratio:.4f}")
print(f"Random-hop test: simulated rate = {mc_current:.4f} (G_L = 1)")
print(f"Random-hop test: formula = {blocked_current(mc_gl, mc_gr):.4f}")
print(f"Random-hop test: G_R/G_L = {mc_gr / mc_gl:.2f}")
print(f"Film thickness = {thickness:.1f} nm")
print(f"Trap distance from source = {trap_x:.1f} nm")
print(f"Field = {field * 10:.1f} MV/cm")
print(f"Bias = {bias:.2f} V")
print(f"Temperature = {temperature:.0f} K")
print(f"Thermal energy kT = {kt:.4f} eV")
print(f"Electrode barrier (rough) = {barrier:.1f} eV")
print(f"Trap depth (rough) = {depth:.1f} eV")
print(f"Tunnelling mass (rough) = {mass_ratio:.2f} electron masses")
print(f"Attempt rate (rough) = {attempt_rate:.1e} 1/s")
print(f"Relative permittivity (rough) = {permittivity:.1f}")
print(f"Trap radius (rough) = {trap_radius:.1f} nm")
print(f"Trap level from source Fermi level = {level:.3f} eV")
print(f"Trap level from drain Fermi level = {above_drain:.3f} eV")
print(f"Gaussian e^2 = {e_squared:.4f} eV nm")
print(f"Bare repulsion = {bare_repulsion:.3f} eV")
print(f"Image reduction of repulsion = {image_reduction:.3f} eV")
print(f"Net repulsion = {repulsion:.3f} eV")
print(f"Second-electron level from source = {double_level:.3f} eV")
print(f"Tunnel exponent 2S, source side = {2 * S_L:.3f}")
print(f"Tunnel exponent 2S, drain side = {2 * S_R:.3f}")
print(f"G_L per spin = {G_L:.4e} 1/s")
print(f"G_R = {G_R:.4e} 1/s")
print(f"Empty-trap probability = {p_empty:.4f}")
print(f"Occupied-trap probability = {1 - p_empty:.4f}")
print(f"Mean wait for entry = {1e6 / (2 * G_L):.4f} us")
print(f"Mean wait for exit = {1e6 / G_R:.4f} us")
print(f"Electron transfer rate = {rate:.4e} 1/s")
print(f"Trap current = {current * 1e15:.2f} fA = {current:.3e} A")
print(f"Spinless current = {spinless * 1e15:.2f} fA")
print(f"Current without repulsion = {nonrepelling * 1e15:.2f} fA")
print(f"Finite T and repulsion: current ratio = {thermal_ratio:.6f}")
print(f"Level broadening scale = {broadening:.2e} eV")
print(f"Pad side = {pad_side:.0f} nm")
print(f"Direct tunnelling through pad = {direct_current * 1e15:.2e} fA")
print(f"Upper-bound field lowering = {field_lowering:.3f} eV")
print(f"Upper-bound thermal emission = {emission_rate:.2e} 1/s")
print(f"Image-lowered barrier, trap level fixed: current ratio = {image_ratio:.2f}")
print(f"Mass raised 10 percent: current ratio = {mass_change:.3f}")
print(f"Relaxation energy (rough) = {relaxation:.2f} eV")
print(f"Relaxation factor on entry = {in_l:.4f}")
print(f"Relaxation factor on exit = {out_r:.4f}")
print(f"Relaxation, single occupancy: current ratio = {relaxed_rate / rate:.4f}")
print(f"Relaxed current, single occupancy = {c.e * relaxed_rate * 1e15:.2f} fA")
print(f"One-way formula / relaxed, single occupancy = {relaxed_formula / relaxed_rate:.6f}")
print(f"Breakdown field (rough) = {breakdown_field * 10:.1f} MV/cm")
print(f"Field / rough breakdown field = {field / breakdown_field:.2f}")
print("all assertions hold")
```

Printed output:

```
Unitary test: entry rate / G = 2.0105
Unitary test: exit rate / G = 1.0026
Random-hop test: simulated rate = 0.5196 (G_L = 1)
Random-hop test: formula = 0.5185
Random-hop test: G_R/G_L = 0.70
Film thickness = 3.0 nm
Trap distance from source = 1.4 nm
Field = 3.0 MV/cm
Bias = 0.90 V
Temperature = 378 K
Thermal energy kT = 0.0326 eV
Electrode barrier (rough) = 3.0 eV
Trap depth (rough) = 2.9 eV
Tunnelling mass (rough) = 0.50 electron masses
Attempt rate (rough) = 1.0e+14 1/s
Relative permittivity (rough) = 2.8
Trap radius (rough) = 0.4 nm
Trap level from source Fermi level = -0.320 eV
Trap level from drain Fermi level = 0.580 eV
Gaussian e^2 = 1.4400 eV nm
Bare repulsion = 1.286 eV
Image reduction of repulsion = 0.239 eV
Net repulsion = 1.046 eV
Second-electron level from source = 0.726 eV
Tunnel exponent 2S, source side = 17.885
Tunnel exponent 2S, drain side = 18.900
G_L per spin = 1.7093e+06 1/s
G_R = 6.1907e+05 1/s
Empty-trap probability = 0.1533
Occupied-trap probability = 0.8467
Mean wait for entry = 0.2925 us
Mean wait for exit = 1.6153 us
Electron transfer rate = 5.2415e+05 1/s
Trap current = 83.98 fA = 8.398e-14 A
Spinless current = 72.81 fA
Current without repulsion = 145.63 fA
Finite T and repulsion: current ratio = 0.999969
Level broadening scale = 2.66e-09 eV
Pad side = 100 nm
Direct tunnelling through pad = 3.58e-02 fA
Upper-bound field lowering = 0.786 eV
Upper-bound thermal emission = 6.44e-15 1/s
Image-lowered barrier, trap level fixed: current ratio = 5.55
Mass raised 10 percent: current ratio = 0.400
Relaxation energy (rough) = 0.50 eV
Relaxation factor on entry = 0.1714
Relaxation factor on exit = 0.6634
Relaxation, single occupancy: current ratio = 0.4606
Relaxed current, single occupancy = 38.68 fA
One-way formula / relaxed, single occupancy = 1.000016
Breakdown field (rough) = 6.0 MV/cm
Field / rough breakdown field = 0.50
all assertions hold
```
